**Growth of a graphene adlayer fed from the rim of its cover**

For fast edge capture, fixed rim density and dilute carbon, the program tests \(dr/dt=A/[r\ln(R/r)]\), with \(A=D(c_R-c_e)/n_s\). Here \(r\) and \(R\) are the adlayer and cover radii, \(D\) is the carbon diffusivity, \(c_R\) and \(c_e\) are the rim and edge densities, and \(n_s\) is the atom density of graphene. Ring-shaped finite-volume cells reproduce the steady speed at six radius ratios to within \(4\times10^{-7}\), relative to the formula, and place the slowest growth at \(r=R/e\). A time-dependent solution with a moving edge gives a speed gain of 0.492% from stored carbon at \((c_R-c_e)/n_s=0.01\) and \(r/R=0.5\), against 0.490% from the first-order formula. Further assertions cover edge barriers, rim depletion, growth time, the critical radius and the growth of edge wobbles. In the example, with \(R=5\) µm and \(r=1\) µm, the ideal speed is 0.488 nm/s. A 1.0 eV capture barrier at the adlayer edge would leave 0.190 of it. With barrier-free capture and no carbon current beneath the adlayer, a small six-lobed relative wobble grows 14.2 times between 1 and 2 µm; the 1.0 eV barrier would make it shrink.

## Program and output

```python
"""
Growth of a circular graphene adlayer (radius r) beneath a larger concentric
cover (radius R), fed by carbon diffusing in from the rim of the cover.

Result under test:  dr/dt = A / (r ln(R/r)),  A = D (c_R - c_e) / n_s
  D    diffusivity of carbon under the cover
  c_R  carbon density at the rim, c_e density in equilibrium with the edge
  n_s  areal density of atoms in graphene
It holds for fast capture at the adlayer edge, a fixed rim density and
(c_R - c_e)/n_s << 1.  Corrections to each condition are tested and sized.
Scaled excess density: u = (c - c_e)/(c_R - c_e).
Lengths 'attach', 'entry', 'cover' are D divided by a transfer coefficient.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar
from scipy.special import k0e, k1e


# ---------- derived formulas ----------
def path_length(r, R, attach=0.0, entry=0.0):
    return r * np.log(R / r) + attach + entry * r / R


def rim_level(r, R, attach, entry, cover, capture):
    """Rim excess relative to the excess far outside the cover."""
    outside = capture * k0e(R / capture) / k1e(R / capture)
    draw = r / (R * path_length(r, R, attach, entry))
    return (1 / outside) / (1 / outside + 1 / cover + draw)


def growth_integral(r, R):
    return r**2 * np.log(R / r) / 2 + r**2 / 4


def storage_gain(r, R, eps):
    """First-order relative speed gain from carbon stored under the cover."""
    L = np.log(R / r)
    return eps * (R**2 / 4 - r**2 / 2 * (L**2 + L + 0.5)) / (r**2 * L**3)


def barrier_length(hop, barrier_over_kT):
    return hop * np.expm1(barrier_over_kT)


def wobble_index(m, r, R, cap=0.0):
    """d ln(amplitude)/d ln r for m lobes; cap = c_e Gamma/(c_R - c_e).
    Assumes barrier-free capture and no carbon current beneath the adlayer."""
    L = np.log(R / r)
    slope = (1 - cap / r) / (r * L)
    return m / np.tanh(m * L) * (1 - cap * (m**2 - 1) / (r**2 * slope)) - 1


# ---------- independent numerical roads ----------
def cell_solution(r, R, attach=0.0, entry=0.0, cover=None, capture=None,
                  n=2000):
    """Steady diffusion by balancing currents between ring-shaped cells.
    Returns edge flux/(D * supplied excess), cell radii, cell densities."""
    h = (R - r) / n
    radii = r + h * (np.arange(n) + 0.5)
    links = (r + h * np.arange(1, n)) / h
    first = 1 / (h / 2 / (r + h / 4) + attach / r)
    last = 1 / (h / 2 / (R - h / 4) + entry / R)
    if capture is None:
        to_zero, to_one = np.zeros(n), np.zeros(n)
        to_one[-1] = last
    else:
        H = 20 * capture / n
        outer = R + H * (np.arange(n) + 0.5)
        links = np.concatenate([links, [last], [(R + H / 4) / (H / 2)],
                                (R + H * np.arange(1, n)) / H])
        to_zero, to_one = np.zeros(2 * n + 1), np.zeros(2 * n + 1)
        to_zero[n] = R / cover
        to_one[n + 1:] = outer * H / capture**2
    to_zero[0] = first
    diagonal = to_zero + to_one
    diagonal[:-1] += links
    diagonal[1:] += links
    bands = np.zeros((3, diagonal.size))
    bands[0, 1:] = -links
    bands[1] = diagonal
    bands[2, :-1] = -links
    u = solve_banded((1, 1), bands, to_one)
    return first * u[0] / r, radii, u[:n]


def moving_edge(eps, r_start, r_stop, n=200):
    """Time-dependent diffusion with a moving edge; R = D = 1.
    Returns the time taken and the edge speed at r_stop."""
    xi = np.linspace(0, 1, n + 1)

    def edge_speed(state):
        h = (1 - state[-1]) / n
        return eps * (4 * state[0] - state[1]) / (2 * h)

    def rates(t, state):
        r = state[-1]
        h = (1 - r) / n
        u = np.concatenate([[0.0], state[:-1], [1.0]])
        speed = edge_speed(state)
        x = xi[1:-1]
        slope = (u[2:] - u[:-2]) / (2 * h)
        bend = (u[2:] - 2 * u[1:-1] + u[:-2]) / h**2
        du = bend + slope / (r + x * (1 - r)) + (1 - x) * speed * slope
        return np.append(du, speed)

    def arrived(t, state):
        return state[-1] - r_stop
    arrived.terminal = True
    rho = r_start + xi[1:-1] * (1 - r_start)
    start = np.append(np.log(rho / r_start) / np.log(1 / r_start), r_start)
    run = solve_ivp(rates, (0, 10 / eps), start, method="BDF",
                    events=arrived, rtol=1e-7, atol=1e-10)
    assert run.success and len(run.t_events[0]) == 1
    return run.t_events[0][0], edge_speed(run.y_events[0][0])


def deformed_edge_index(m, r, cap):
    """Wobble growth from harmonic functions fitted on a deformed edge; R=1."""
    amp = 1e-3 * r
    th = 2 * np.pi * np.arange(96) / 96
    e = r + amp * np.cos(m * th)
    e1 = -amp * m * np.sin(m * th)
    e2 = -amp * m**2 * np.cos(m * th)
    curvature = (e**2 + 2 * e1**2 - e * e2) / (e**2 + e1**2)**1.5
    val, d_rho, d_th = [np.log(e)], [1 / e], [0 * e]
    for j in (m, 2 * m, 3 * m):
        scale = r**j
        f = scale * (e**j - e**(-j))
        fp = scale * j * (e**(j - 1) + e**(-j - 1))
        val.append(f * np.cos(j * th))
        d_rho.append(fp * np.cos(j * th))
        d_th.append(-j * f * np.sin(j * th))
    coef = np.linalg.lstsq(np.array(val).T, cap * curvature - 1,
                           rcond=None)[0]
    speed = coef @ np.array(d_rho) - (coef @ np.array(d_th)) * e1 / e**2
    return 2 * np.mean(speed * np.cos(m * th)) / amp * r / np.mean(speed)


# ---------- tests of the steady law ----------
worst_law = 0.0
for ratio in (0.1, 0.2, 0.4, 0.6, 0.8, 0.95):
    flux, radii, u = cell_solution(ratio, 1.0)
    worst_law = max(worst_law, abs(flux * path_length(ratio, 1.0) - 1))
    assert np.allclose(u, np.log(radii / ratio) / np.log(1 / ratio),
                       atol=1e-4)
assert worst_law < 1e-4
slowest = minimize_scalar(lambda x: cell_solution(x, 1.0)[0],
                          bounds=(0.1, 0.9), method="bounded",
                          options={"xatol": 1e-6})
assert abs(slowest.x - np.exp(-1)) < 1e-3

# ---------- tests of edge barriers and rim depletion ----------
worst_rim = 0.0
for ratio in (0.2, 0.5, 0.9):
    flux = cell_solution(ratio, 1.0, 0.05, 0.3)[0]
    assert abs(flux * path_length(ratio, 1.0, 0.05, 0.3) - 1) < 1e-4
    flux = cell_solution(ratio, 1.0, 0.05, 0.3, 0.7, 0.2)[0]
    formula = (rim_level(ratio, 1.0, 0.05, 0.3, 0.7, 0.2)
               / path_length(ratio, 1.0, 0.05, 0.3))
    worst_rim = max(worst_rim, abs(flux / formula - 1))
assert worst_rim < 5e-4

sites, barrier = 40, 3.0
hop_rates = np.ones(sites)
hop_rates[0] = np.exp(-barrier)
matrix = np.diag(hop_rates[:-1] + hop_rates[1:])
matrix -= np.diag(hop_rates[1:-1], 1) + np.diag(hop_rates[1:-1], -1)
source = np.zeros(sites - 1)
source[-1] = hop_rates[-1]
chain_flux = hop_rates[0] * np.linalg.solve(matrix, source)[0]
assert abs(chain_flux * (sites + barrier_length(1.0, barrier)) - 1) < 1e-9

# ---------- tests of the quasi-steady step and growth time ----------
eps_test = 0.01
time_run, speed_run = moving_edge(eps_test, 0.1, 0.5)
gain_run = speed_run * path_length(0.5, 1.0) / eps_test - 1
gain_formula = storage_gain(0.5, 1.0, eps_test)
assert abs(gain_run / gain_formula - 1) < 0.05   # next order in eps remains
time_law = (growth_integral(0.5, 1.0) - growth_integral(0.1, 1.0)) / eps_test
time_corrected = quad(lambda x: path_length(x, 1.0) / eps_test
                      / (1 + storage_gain(x, 1.0, eps_test)), 0.1, 0.5)[0]
assert abs(time_run / time_law - 1) < 0.02       # first order in eps remains
assert abs(time_run / time_corrected - 1) < 3e-3
assert abs(quad(lambda x: path_length(x, 1.0), 0, 1)[0]
           - growth_integral(1.0, 1.0)) < 1e-8

# ---------- test of the shape instability ----------
for m, cap in ((2, 0.0), (3, 0.002), (6, 0.0005)):
    assert abs(deformed_edge_index(m, 0.3, cap)
               / wobble_index(m, 0.3, 1.0, cap) - 1) < 1e-3

# ---------- worked example, lengths in um, times in s ----------
T = 1190.0
kT = const.k * T / const.e                     # eV
lattice_nm = 0.246
n_s = 4 / (np.sqrt(3) * (lattice_nm * 1e-7)**2)  # cm^-2
D_cm, c_R, c_e = 1e-6, 4e10, 1e10              # cm^2/s, cm^-2, cm^-2
R, r = 5.0, 1.0
hop = 0.40e-3
capture = 0.2
edge_energy = 10.0                            # eV/nm
eps = (c_R - c_e) / n_s
A = D_cm * 1e8 * eps                          # um^2/s
attach = barrier_length(hop, 0.5 / kT)
slow = barrier_length(hop, 1.0 / kT)
ideal = A / path_length(r, R)


def full_speed(x):
    return (A * rim_level(x, R, attach, attach, slow, capture)
            / path_length(x, R, attach, attach))


n_nm = n_s * 1e-14
Gamma = edge_energy / (n_nm * kT)             # nm
r_crit = Gamma / np.log(c_R / c_e)            # nm
drive = kT * np.log(c_R / c_e)
barrier_top = minimize_scalar(
    lambda x: -(2 * np.pi * x * edge_energy - np.pi * x**2 * n_nm * drive),
    bounds=(0.01, 20), method="bounded", options={"xatol": 1e-8})
assert abs(barrier_top.x / r_crit - 1) < 1e-4

time_fixed = (growth_integral(4.0, R) - growth_integral(1.0, R)) / A
cover_speed = A / slow
time_moving = solve_ivp(
    lambda x, t: x * np.log((R + cover_speed * t) / x) / A,
    (1.0, 4.0), [0.0], rtol=1e-9, atol=1e-6).y[0, -1]
time_full = quad(lambda x: 1 / full_speed(x), 1.0, 4.0)[0]
cap_um = Gamma * 1e-3 * c_e / (c_R - c_e)
solubility = 1e8                              # cm^-3, rough
bulk_share = solubility * R * 1e-4 / c_e

print("TESTS")
print(f"largest error of steady law, 6 radii: {worst_law:.1e}")
print(f"largest error of rim formula: {worst_rim:.1e}")
print(f"slowest growth at r/R: {slowest.x:.4f} (1/e = {np.exp(-1):.4f})")
print(f"moving edge, eps = {eps_test}: speed gain {100*gain_run:.3f} %")
print(f"first-order formula: {100*gain_formula:.3f} %")
print(f"moving edge time / simple law: {time_run/time_law:.4f}")
print("EXAMPLE INPUTS")
print(f"temperature {T:.0f} K, kT {kT:.4f} eV")
print(f"graphene lattice constant {lattice_nm} nm")
print(f"graphene atom density n_s {n_s:.3e} cm^-2")
print(f"diffusivity D {D_cm:.1e} cm^2/s")
print(f"rim density c_R {c_R:.1e}, edge density c_e {c_e:.1e} cm^-2")
print(f"cover radius R {R:.1f} um, adlayer radius r {r:.1f} um")
print("EXAMPLE RESULTS")
print(f"eps = (c_R-c_e)/n_s: {eps:.3e}")
print(f"A = D*eps: {A:.3e} um^2/s")
print(f"ln(R/r): {np.log(R/r):.4f}")
print(f"r ln(R/r): {path_length(r, R):.4f} um")
print(f"speed at r = 1 um: {ideal*1e3:.3f} nm/s = {ideal*3600:.2f} um/h")
print(f"slowest radius R/e: {R/np.e:.3f} um")
print(f"slowest speed: {A*np.e/R*1e3:.3f} nm/s")
print(f"time from 1 to 4 um: {time_fixed:.0f} s = {time_fixed/3600:.2f} h")
print(f"ideal filling time R^2/(4A): {R**2/(4*A):.0f} s")
print("r (um), ideal speed, speed with barriers and rim (nm/s)")
for x in (0.5, 1.0, 2.0, 3.0, 4.0, 4.5):
    print(f"  {x:.1f}  {A/path_length(x, R)*1e3:.3f}  {full_speed(x)*1e3:.3f}")
print("NEGLECTED EFFECTS (at r = 1 um unless stated)")
print(f"hop length {hop*1e3:.2f} nm, capture length {capture*1e3:.0f} nm")
print(f"barrier length, 0.5 eV: {attach*1e3:.1f} nm")
print(f"barrier length, 1.0 eV: {slow:.2f} um")
print(f"speed kept, 0.5 eV at adlayer edge: "
      f"{path_length(r, R)/path_length(r, R, attach):.3f}")
print(f"speed kept, 1.0 eV at adlayer edge: "
      f"{path_length(r, R)/path_length(r, R, slow):.3f}")
print(f"barrier that halves the speed: "
      f"{kT*np.log1p(path_length(r, R)/hop):.3f} eV")
print("combined case: 0.5 eV adlayer edge and entry, 1.0 eV cover edge")
print(f"rim excess kept: {rim_level(r, R, attach, attach, slow, capture):.3f}")
print(f"speed kept, combined case: {full_speed(r)/ideal:.3f}")
print(f"time from 1 to 4 um, combined, fixed R: {time_full:.0f} s")
print(f"cover edge speed, 1.0 eV barrier: {cover_speed*1e3:.3f} nm/s")
print(f"time from 1 to 4 um, ideal, growing R: {time_moving:.0f} s")
print(f"speed gain from stored carbon: {storage_gain(r, R, eps):.1e}")
print(f"edge energy {edge_energy:.0f} eV/nm, Gamma {Gamma:.2f} nm")
print(f"speed loss from edge energy: {cap_um/r:.1e}")
print(f"critical radius: {r_crit:.2f} nm")
print(f"rough carbon solubility in Ge: {solubility:.0e} cm^-3")
print(f"bulk/surface transport, equal D, depth R: {bulk_share:.0e}")
for m in (2, 6):
    growth = quad(lambda x: (wobble_index(m, x, R, cap_um) - 1) / x, 1, 2)[0]
    print(f"relative wobble, {m} lobes, r 1 to 2 um: x {np.exp(growth):.2f}")
print("no test failed")
```

It prints:

```
TESTS
largest error of steady law, 6 radii: 3.6e-07
largest error of rim formula: 4.5e-06
slowest growth at r/R: 0.3679 (1/e = 0.3679)
moving edge, eps = 0.01: speed gain 0.492 %
first-order formula: 0.490 %
moving edge time / simple law: 0.9926
EXAMPLE INPUTS
temperature 1190 K, kT 0.1025 eV
graphene lattice constant 0.246 nm
graphene atom density n_s 3.816e+15 cm^-2
diffusivity D 1.0e-06 cm^2/s
rim density c_R 4.0e+10, edge density c_e 1.0e+10 cm^-2
cover radius R 5.0 um, adlayer radius r 1.0 um
EXAMPLE RESULTS
eps = (c_R-c_e)/n_s: 7.861e-06
A = D*eps: 7.861e-04 um^2/s
ln(R/r): 1.6094
r ln(R/r): 1.6094 um
speed at r = 1 um: 0.488 nm/s = 1.76 um/h
slowest radius R/e: 1.839 um
slowest speed: 0.427 nm/s
time from 1 to 4 um: 6017 s = 1.67 h
ideal filling time R^2/(4A): 7950 s
r (um), ideal speed, speed with barriers and rim (nm/s)
  0.5  0.683  0.623
  1.0  0.488  0.447
  2.0  0.429  0.386
  3.0  0.513  0.442
  4.0  0.881  0.671
  4.5  1.658  1.026
NEGLECTED EFFECTS (at r = 1 um unless stated)
hop length 0.40 nm, capture length 200 nm
barrier length, 0.5 eV: 52.0 nm
barrier length, 1.0 eV: 6.87 um
speed kept, 0.5 eV at adlayer edge: 0.969
speed kept, 1.0 eV at adlayer edge: 0.190
barrier that halves the speed: 0.851 eV
combined case: 0.5 eV adlayer edge and entry, 1.0 eV cover edge
rim excess kept: 0.951
speed kept, combined case: 0.915
time from 1 to 4 um, combined, fixed R: 6870 s
cover edge speed, 1.0 eV barrier: 0.114 nm/s
time from 1 to 4 um, ideal, growing R: 6888 s
speed gain from stored carbon: 7.4e-06
edge energy 10 eV/nm, Gamma 2.56 nm
speed loss from edge energy: 8.5e-04
critical radius: 1.84 nm
rough carbon solubility in Ge: 1e+08 cm^-3
bulk/surface transport, equal D, depth R: 5e-06
relative wobble, 2 lobes, r 1 to 2 um: x 1.02
relative wobble, 6 lobes, r 1 to 2 um: x 14.24
no test failed
```
